## A Born–Mayer pressure scale for B1 crystals

A static pressure scale converts a measured lattice constant into a pressure. The scale derived here applies to a crystal of singly charged ions in the B1 (rock-salt) structure. It has two parts, the pressure of the static lattice and the pressure of the vibrations.

### Premises and conventions

Energies, heat capacities and volumes are counted per ion pair. The nearest-neighbour distance is $r$, and the edge of the conventional cube is $a=2r$. This cube holds four ion pairs, so

$$V=\frac{a^3}{4}=2r^3,\qquad dV=6r^2\,dr .$$

Pressure is positive in compression. The premises are these:

1. The crystal keeps the B1 structure, and the stress is hydrostatic.
2. The ions carry point charges $\pm e$. Unlike nearest neighbours also repel with an energy $b\,e^{-r/\rho}$ per contact, where $b$ and $\rho$ are constants.
3. The vibrations are quasi-harmonic: their frequencies $\omega_j$ depend on $V$ but not explicitly on the temperature $T$.
4. All frequencies share one Grüneisen parameter $\gamma=-d\ln\omega_j/d\ln V$, and $\gamma/V$ is constant.
5. The six modes per ion pair follow one Debye spectrum.

### Pressure of the static lattice

The Coulomb energy per ion pair is $-\eta/r$, with

$$\eta=\frac{Ae^2}{4\pi\varepsilon_0}.$$

Here $A$ is the Madelung constant referred to $r$. Benson's formula gives it as

$$A=12\pi\sum_{m,n=1,3,5,\dots}\operatorname{sech}^2\!\left(\frac{\pi}{2}\sqrt{m^2+n^2}\right),$$

and the rounded value $A=$ 1.7476 is used below. Each cation has six anion neighbours, so there are six contacts per ion pair. With $B=6b$ the static energy is

$$E_{\rm st}(r)=-\frac{\eta}{r}+B\,e^{-r/\rho}.$$

The static pressure is $P_{\rm st}=-dE_{\rm st}/dV=-(6r^2)^{-1}dE_{\rm st}/dr$, hence

$$P_{\rm st}(r)=\frac{1}{6r^2}\left[\frac{B}{\rho}e^{-r/\rho}-\frac{\eta}{r^2}\right].\tag{1}$$

Let $r_0$ be the distance at which the static lattice, without any vibrations, has zero pressure. The bracket in (1) then vanishes, which gives

$$\frac{B}{\rho}=\frac{\eta}{r_0^2}\,e^{r_0/\rho}.$$

Inserting this into (1) eliminates $B$:

$$P_{\rm st}(r)=\Pi_0\left[\left(\frac{r_0}{r}\right)^2e^{(r_0-r)/\rho}-\left(\frac{r_0}{r}\right)^4\right],\qquad \Pi_0=\frac{\eta}{6r_0^4}.\tag{2}$$

### The static modulus fixes the range of the repulsion

Since $V\,d/dV=(r/3)\,d/dr$, the static bulk modulus is $K_{\rm st}=-(r/3)\,dP_{\rm st}/dr$. At $r_0$ the derivative of the bracket in (2) is

$$-\frac{2}{r_0}-\frac1\rho+\frac{4}{r_0}=\frac{2}{r_0}-\frac1\rho .$$

Therefore

$$K_0=K_{\rm st}(r_0)=\frac{\Pi_0}{3}\left(\frac{r_0}{\rho}-2\right)=\frac{Ae^2}{4\pi\varepsilon_0}\,\frac{r_0/\rho-2}{18\,r_0^4}.\tag{3}$$

Solved for the range, this reads $\rho=r_0/(2+3K_0/\Pi_0)$. A positive $K_0$ requires $r_0>2\rho$.

### Pressure of the vibrations

The vibrational free energy is

$$F_{\rm vib}=\sum_j\left[\frac{\hbar\omega_j}{2}+k_BT\ln\!\left(1-e^{-\hbar\omega_j/k_BT}\right)\right].$$

The derivative of one term with respect to $\omega_j$ is $\varepsilon_j/\omega_j$, where

$$\varepsilon_j=\frac{\hbar\omega_j}{2}\coth\frac{\hbar\omega_j}{2k_BT}$$

is the mean energy of the mode, zero-point energy included. Premise 4 gives $d\omega_j/dV=-\gamma\omega_j/V$. Thus

$$P_{\rm th}=-\left(\frac{\partial F_{\rm vib}}{\partial V}\right)_T=\frac{\gamma}{V}\sum_j\varepsilon_j=\frac{\gamma E_{\rm vib}}{V}.\tag{4}$$

The vibrations also contribute to the isothermal bulk modulus. Because $\gamma/V$ is constant, the volume derivative acts on $E_{\rm vib}$ alone:

$$K_{\rm th}=-V\left(\frac{\partial P_{\rm th}}{\partial V}\right)_T=-\gamma\left(\frac{\partial E_{\rm vib}}{\partial V}\right)_T=\frac{\gamma^2}{V}\sum_j\omega_j\frac{\partial\varepsilon_j}{\partial\omega_j}.$$

The mode energy is homogeneous of degree one in $\omega_j$ and $T$. Euler's theorem gives $\omega_j\,\partial\varepsilon_j/\partial\omega_j=\varepsilon_j-T\,\partial\varepsilon_j/\partial T$, and so

$$K_{\rm th}=\frac{\gamma^2}{V}\left(E_{\rm vib}-TC_V\right).\tag{5}$$

For the Debye spectrum let $\theta$ be the Debye temperature and $s$ the frequency divided by the cut-off frequency. The six modes have the density $18s^2$ on $0<s<1$. With $y=\theta/2T$,

$$E_{\rm vib}=9k_B\theta\int_0^1s^3\coth(ys)\,ds.\tag{6}$$

One mode has the heat capacity $k_B(ys)^2/\sinh^2(ys)$, which leads to

$$E_{\rm vib}-TC_V=18k_BT\int_0^1s^2\left[ys\coth(ys)-\frac{(ys)^2}{\sinh^2(ys)}\right]ds.\tag{7}$$

The integrand is positive, because $\sinh z\cosh z>z$ for $z>0$. Hence $K_{\rm th}>0$.

Let the index 1 denote a reference state. Integrating $d\ln\theta/dV=-\gamma/V=-\gamma_1/V_1$ gives

$$\theta(V)=\theta_1\exp\!\left[\gamma_1\left(1-\frac{V}{V_1}\right)\right].\tag{8}$$

### The complete scale

Adding (2) and (4) yields

$$\boxed{P(r,T)=\frac{Ae^2}{4\pi\varepsilon_0\,6r_0^4}\left[\left(\frac{r_0}{r}\right)^2e^{(r_0-r)/\rho}-\left(\frac{r_0}{r}\right)^4\right]+\frac{\gamma E_{\rm vib}}{V}}\tag{9}$$

with $\rho$ tied to $K_0$ by (3).

On $2\rho<r\le r_0$ this relation can be inverted uniquely. To see this, let $g=(r/r_0)^2e^{(r_0-r)/\rho}$ be the ratio of the repulsive to the Coulomb term. Its logarithmic derivative $2/r-1/\rho$ is negative for $r>2\rho$, and $g(r_0)=1$, so $g\ge1$ on the interval. Differentiating (2) then gives

$$K_{\rm st}=\frac{\Pi_0}{3}\left(\frac{r_0}{r}\right)^4\left[\left(2+\frac r\rho\right)g-4\right]\ge\frac{\Pi_0}{3}\left(\frac{r_0}{r}\right)^4\left(\frac r\rho-2\right)>0 .$$

Together with $K_{\rm th}>0$, this makes $P$ fall strictly as $r$ grows at fixed $T$.

### Calibration at a finite temperature

The quantities $r_0$ and $K_0$ belong to the static lattice. A measurement at temperature $T_1$ and zero pressure supplies $r_1$ and the isothermal modulus $K_1$ instead. Putting $r_1$ in place of $r_0$ in (9) would leave the pressure $P_{\rm th,1}$ in a crystal that is free of load. The correct conditions are

$$P_{\rm st}(r_1)=-P_{\rm th,1},\qquad K_{\rm st}(r_1)=K_1-K_{\rm th,1}.$$

Write $\Pi_1=\eta/(6r_1^4)$, and let $R_1$ be the repulsive term of (1) at $r_1$. The first condition gives $R_1=\Pi_1-P_{\rm th,1}$, which must be positive. The repulsive term varies as $r^{-2}e^{-r/\rho}$ and the Coulomb term as $r^{-4}$, so the second condition becomes

$$K_1-K_{\rm th,1}=\frac13\left[\left(2+\frac{r_1}{\rho}\right)R_1-4\Pi_1\right].$$

It follows that

$$\frac{r_1}{\rho}=\frac{3(K_1-K_{\rm th,1})+4\Pi_1}{\Pi_1-P_{\rm th,1}}-2.\tag{10}$$

At $r_0$ the two terms of (1) balance. With $x=r_0/r_1$ the balance is $R_1x^{-2}e^{(1-x)r_1/\rho}=\Pi_1x^{-4}$, or

$$x^2e^{(1-x)r_1/\rho}=\frac{\Pi_1}{R_1}.\tag{11}$$

The left side falls for $x>2\rho/r_1$ and equals 1 at $x=1$, while the right side exceeds 1. A root with $2\rho/r_1<x$ is therefore unique and lies below 1. Equation (3) then supplies $K_0$.

### Illustration: NaF to 25 GPa

The isotherm is taken at $T_1=$ 300 K. The compiled lattice constant of NaF at this temperature is 4.63 Å (Wikipedia), and the compiled elastic constants are $C_{11}=$ 96.3 GPa and $C_{12}=$ 24.59 GPa (Wang et al. 2016). A strain $\epsilon$ along each cube axis changes the volume by the fraction $3\epsilon$ and produces the stress $(C_{11}+2C_{12})\epsilon$. Hence

$$K_1=\frac{C_{11}+2C_{12}}{3},$$

which is 48.5 GPa. The model takes this value as isothermal and the lattice constant as that at zero pressure. It assigns the compiled Debye temperature of 430 K (Råsander 2015) to the reference volume. The Grüneisen parameter $\gamma_1=$ 1.5 is assumed, so the pressures below are those of the model.

Equations (4) to (7) give $P_{\rm th,1}=$ 1.65 GPa and $K_{\rm th,1}=$ 0.442 GPa. With $\Pi_1=$ 23.4 GPa, equations (10), (11) and (3) yield

- $\rho=$ 0.259 Å,
- $r_0=$ 2.290 Å, compared with $r_1=$ 2.315 Å,
- $K_0=$ 55.7 GPa.

The static lattice of the model is thus denser and stiffer than the crystal at 300 K.

Three chosen readings of the lattice constant are converted with (9). The last row of the table inverts the scale at 25 GPa. For this, the static part is solved for $r$ with $P_{\rm th}$ taken from the preceding step, and the step is repeated until the total pressure agrees.

| $a$ (Å) | $V/V_1$ | $P_{\rm st}$ (GPa) | $P_{\rm th}$ (GPa) | $P$ (GPa) |
|---|---|---|---|---|
| 4.63 | 1 | −1.65 | 1.65 | 0 |
| 4.5 | 0.918 | 3.36 | 1.69 | 5.05 |
| 4.4 | 0.858 | 8.84 | 1.73 | 10.6 |
| 4.3 | 0.801 | 16.2 | 1.77 | 18.0 |
| 4.226 | 0.760 | 23.2 | 1.80 | 25 |

At 25 GPa the model crystal has the lattice constant 4.226 Å, and its volume is 0.760 of the reference volume. The vibrations supply 7.2 percent of the pressure there.